# Overflow-Free Logarithmic Newton Solution for a Schottky Diode with Series Resistance

## A case solvable by inspection

A Schottky contact in series with a resistance is commonly modelled by

$$J=J_s\left[\exp\!\left(\frac{V-JR}{nV_T}\right)-1\right],\qquad V_T=\frac{kT}{q}. \tag{1}$$

Here $J$ is the current density, $V$ the applied voltage (forward positive), $R>0$ the specific series resistance, $n$ the ideality factor and $J_s$ the saturation current density. All four parameters $J_s,R,n,T$ are held constant as $V$ varies. The unknown $J$ stands both inside and outside the exponential.

Suppose the current happens to satisfy $(J+J_s)R=nV_T$. Moving $-J_s$ to the left of (1) and dividing by $J_s$ gives

$$\frac{nV_T}{J_sR}=\exp\!\left(\frac{V-JR}{nV_T}\right).$$

Define $a=J_sR/(nV_T)$ and $v=V/(nV_T)$. Since $JR/(nV_T)=1-a$, the logarithm of this line is $-\ln a=v-1+a$, so

$$V=nV_T(1-a-\ln a).$$

For the contact treated below, $nV_T=27.145$ mV and $\ln a=-29.541$. The special voltage is therefore $0.027145\times30.541=0.829$ V, and the current density is $nV_T/R=6.79$ A/cm². Below this voltage the junction has the larger differential resistance; above it, the series resistor does. The general solution follows from letting the quantity that was set to one be free.

## Reduction to one logarithmic equation

Let

$$x=\frac{(J+J_s)R}{nV_T},\qquad\text{so}\qquad \frac{JR}{nV_T}=x-a .$$

Equation (1) says $J+J_s=J_s\exp(v-x+a)$. Multiplication by $R/(nV_T)$ gives $x=a\,e^{v+a-x}$, hence

$$x e^x=a\,e^{v+a}=e^L,\qquad L=\ln a+a+v. \tag{2}$$

The exponential in (1) is positive, so $x>0$. On $x>0$ the function $xe^x$ rises continuously from zero to infinity; there is one solution for each real $V$. It is the principal Lambert function $W_0(e^L)$, denoted $\omega$:

$$J=\frac{nV_T}{R}\,\omega-J_s,\qquad \omega+\ln\omega=L. \tag{3}$$

The direct formula $W_0(ae^{v+a})$ fails at large forward bias although its result is modest. The largest double-precision number is about $e^{709.8}$, so $e^{v+a}$ overflows above 19.27 V in the example. Forming $e^L$ in one operation postpones this only to 20.07 V. At 40 V the answer is $\omega=1437$, but the direct formula returns infinity. Solving the logarithmic equation in (3) avoids the large intermediate number.

Two limits show what $\omega$ does. If $\omega\ll1$, then $\omega=e^Le^{-\omega}\approx e^L$, and (3) becomes $J\approx J_s(e^{v+a}-1)$ when $|v|\gg a$; closer to zero bias the leading terms cancel and the neglected ones matter. For $a\ll1$ this is the diode without resistance. If $L\gg1$, then $\omega=L-\ln\omega\approx L-\ln L$: the current is nearly linear in voltage, with a slowly growing junction drop.

## The Newton step and its error

Apply Newton's method to $g(x)=x+\ln x-L$. Its derivative is $g'=1+1/x=(1+x)/x$, so

$$x'=x-\frac{x(x+\ln x-L)}{1+x}
=\frac{x(1+L-\ln x)}{1+x}. \tag{4}$$

The second form follows by putting $x(1+x)$ over the denominator and cancelling $x^2$.

To find the error, write $x=\omega(1+\delta)$ and $x'=\omega(1+\delta')$. Since $L=\omega+\ln\omega$, the bracket in (4) is $1+\omega-\ln(1+\delta)$. Subtracting $\omega$ from $x'$ and dividing by $\omega$,

$$\delta'=\frac{(1+\delta)[1+\omega-\ln(1+\delta)]-1-\omega(1+\delta)}{1+x}
=\frac{\delta-(1+\delta)\ln(1+\delta)}{1+x}. \tag{5}$$

No small-error approximation has been made. The numerator vanishes at $\delta=0$ and has derivative $-\ln(1+\delta)$, so zero is its maximum. Thus $\delta'\le0$: every iterate after the first step lies at or below the root.

For such an iterate put $\delta=-t$, $0<t<1$. Then

$$|\delta'|=\frac{t+(1-t)\ln(1-t)}{1+x}
=\frac{1}{1+x}\sum_{k=2}^{\infty}\frac{t^k}{k(k-1)}
\le\frac{t^2}{1+x}. \tag{6}$$

The series follows by integrating $-\ln(1-t)=\sum_{k\ge1}t^k/k$. The bound uses $t^k\le t^2$ and $\sum_{k\ge2}1/[k(k-1)]=1$. Hence $|\delta'|<t<1$: the iterates stay positive and rise towards the root, with quadratic convergence.

## Starting values and a fixed step count

**Case $L\le1$.** Here $\omega\le1$. Take $x_0=e^L=\omega e^\omega$, which lies above the root. Then $1+\delta_0=e^\omega$, and (5) gives

$$\delta_1=\frac{e^\omega-1-\omega e^\omega}{1+\omega e^\omega}
=\frac{1}{\omega+e^{-\omega}}-1.$$

The denominator $\omega+e^{-\omega}$ increases with $\omega>0$, so the worst case is $\omega=1$, where $|\delta_1|=1/(1+e)=0.269$. Repeated squaring, which ignores the helpful factor $1/(1+x)$ in (6), bounds the next errors by $0.073$, $0.0053$, $2.8\times10^{-5}$, $8\times10^{-10}$ and $6\times10^{-19}$. Six steps therefore suffice in exact arithmetic for double-precision accuracy.

**Case $L>1$.** Now $\omega>1$, so $\ln\omega>0$ and $\omega<L$. Consequently $\omega=L-\ln\omega>L-\ln L$, and $x_0=L-\ln L$ is a positive lower bound. Its relative error is

$$|\delta_0|=\frac{\ln(L/\omega)}{\omega}
=\frac{1}{\omega}\ln\!\left(1+\frac{\ln\omega}{\omega}\right)
\le\frac{\ln\omega}{\omega^2}\le\frac1{2e}=0.184.$$

The last maximum occurs at $\omega=\sqrt e$. This start is already better than the bound after one step in the first case, so six steps again suffice.

**Very negative $L$.** Below $L=-40$, replacing $\omega=e^{L-\omega}$ by $e^L$ makes a relative error near $\omega<e^{-40}\approx4\times10^{-18}$. The iteration can be skipped. This also avoids taking $\ln0$ if $e^L$ underflows.

The iteration was compared with an independent library evaluation of $\omega$ at 2001 values of $L$ in each of the ranges $[-40,1]$ and $[1,10^5]$. The largest relative errors after four steps were $4.6\times10^{-9}$ and $4.4\times10^{-16}$. After five steps the first fell to $6\times10^{-15}$ and a sixth did not improve it. That floor is rounding, to which the iteration and the library reference contribute about equally. In the iteration, $L-\ln x$ subtracts numbers as large as 40, where adjacent doubles differ by $7\times10^{-15}$.

## Recovering small currents

Equation (3) subtracts $a$ from $\omega$. Near zero bias these numbers almost coincide. With $y=JR/(nV_T)=\omega-a$, linearizing $y=a(e^{v-y}-1)$ gives $y\approx av/(1+a)$. For $a\ll1$, an absolute rounding error $\epsilon_L$ in $L$ changes $\omega\approx a$ by about $a\epsilon_L$, so the relative error in $y$ is about $\epsilon_L/|v|$. It grows without limit as the voltage approaches zero.

The remedy is to evaluate the same Newton function in the variable $y$. Dividing $y=a(e^{v-y}-1)$ by $a$, adding one and taking logarithms,

$$f(y)=y+\ln(1+y/a)-v=0,\qquad
f'(y)=1+\frac1{a+y}.$$

One further Newton step is

$$y'=y-f(y)\frac{a+y}{1+a+y}. \tag{7}$$

A log1p routine retains the small argument $y/a$, which the sum $1+y/a$ would lose. At the three test voltages 1, 2 and 3 nV, the largest relative current error was $6.7\times10^{-8}$ before this step and $2.8\times10^{-16}$ after it, both relative to high-precision bisection of (1). One step postpones the loss rather than removing it. For the example contact an absolute error of order $10^{-30}$ remains in $y/a$, so the relative error still grows as $1/|v|$, reaching about $10^{-13}$ at $10^{-18}$ V, far below any voltage of practical interest.

The step is used for $v>-1$. In deep reverse bias with small $a$, $y/a$ approaches $-1$ and the logarithm becomes ill-conditioned, while $\omega-a$ no longer cancels.

## Pseudocode

```
function CURRENT(V, Js, R, nVT):
    if R == 0: return Js * expm1(V/nVT)
    a = Js*R/nVT
    v = V/nVT
    L = ln(a) + a + v
    if L < -40:
        x = exp(L)
    else:
        if L <= 1: x = exp(L)
        else:      x = L - ln(L)
        repeat 6 times:
            x = x*(1 + L - ln(x))/(1 + x)
    y = x - a
    if v > -1:
        f = y + log1p(y/a) - v
        y = y - f*(a + y)/(1 + a + y)
    return y*nVT/R
```

The $R=0$ branch is the ordinary diode and can itself overflow at large $V$. With the example's $J_s$, its exponential overflows above 19.27 V, although the current, smaller by the factor $J_s$, could still be formed as $\exp(v+\ln J_s)$ up to about 20.0 V. Beyond that the current itself exceeds the double-precision range.

## Cost and slope

The main loop takes six logarithms and six divisions, with a few multiplications. Memory use is constant. The fixed count suits array evaluation, since all elements that enter the loop do the same work. A scalar code may stop earlier: at 2 V two steps already give twelve decimals.

A circuit solver also needs the slope. Differentiating $\omega+\ln\omega=L$ gives $(1+1/\omega)\,d\omega=dL$, and $dL=dV/(nV_T)$ at fixed parameters. Hence

$$\frac{dJ}{dV}=\frac1R\frac{\omega}{1+\omega},\qquad
\left(\frac{dJ}{dV}\right)^{-1}=R+\frac{nV_T}{J+J_s}. \tag{8}$$

The second form uses $R/\omega=nV_T/(J+J_s)$. No extra logarithm is needed. At $\omega=1$, the opening case, the slope is half its resistive limit $1/R$. At 2 V in the example the differential resistance is 4.10 mΩ cm², of which 4.00 is the series resistance.

It is instructive to apply Newton's method to the exponential equation instead. For $F(y)=y-a(e^{v-y}-1)$ and $E=ae^{v-y}$, the step is

$$\Delta y=\frac{E-a-y}{1+E}<1\qquad(y\ge0).$$

When $E$ is huge the step is close to one: it lowers the exponent by about one unit. Starting at $J=0$, the 2 V root $y=40.44$ thus needs at least 41 steps. The calculation took 46, stopping when the relative step fell below $10^{-12}$. At 40 V its first exponential would overflow.

## Stability and numerical limits

At fixed $a$, a perturbation of $L$ obeys $d\omega/\omega=dL/(1+\omega)$. Large forward bias is well-conditioned: the rounding error in $L$ grows with $L$, but is divided by $1+\omega$. At small $\omega$ and a forward bias of several $nV_T$, the current is exponentially sensitive to $V/(nV_T)$, and no solver removes that sensitivity.

The full routine was tested against high-precision bisection of (1) at twelve voltages from $-30$ to 400 V. Three parameter sets were used, with $a=1.5\times10^{-13}$, $0.037$ and $100$. The largest relative error in current at these voltages was $3.1\times10^{-15}$. They miss the region just below the switching point $v=-1$, where the error for $a=100$ reaches about $1.5\times10^{-14}$.

Some failures remain outside that test:

- **Underflow of $J_s$.** A barrier of 1.1 eV makes $e^{-\phi_B/V_T}$ smaller than the normal double range near 18 K. Then $\ln a$ must be assembled from logarithms, and (7) must be skipped: $y/a$ can overflow at forward bias, and it becomes $0/0$ wherever $\omega$ and $a$ both underflow to zero.
- **Very large $a$.** The subtraction $\omega-a$ loses digits in moderate reverse bias, where (7) is not applied. For $a\gg100$ the switching point should be reconsidered.
- **Junction voltage.** Computing $V_j=V-JR$ loses digits when $V\gg V_j$. For $J>0$, the equivalent $V_j=nV_T\ln(1+J/J_s)$ avoids the subtraction. It should be evaluated with log1p, which keeps the digits when $J\ll J_s$.

## Example: a gallium oxide contact

The saturation current comes from electrons crossing the barrier in one direction. With barrier $\phi_B$ in eV (numerically equal to volts), isotropic mass $m$ and Maxwellian occupation,

$$J_s=\frac{2q}{h^3}e^{-\phi_B/V_T}
\int_{p_x>0}\frac{p_x}{m}e^{-p^2/(2mkT)}\,d^3p .$$

The $p_x$ integral gives $kT$ and the two transverse integrals give $2\pi mkT$. Therefore

$$J_s=A^*T^2e^{-\phi_B/V_T},\qquad A^*=\frac{4\pi qmk^2}{h^3}.$$

Take a round contact on n-type Ga₂O₃ at 300 K, with $\phi_B=1.1$ eV, $n=1.05$, $m=0.28\,m_e$ and $R=4$ mΩ cm². These give $A^*=33.65$ A/(cm² K²), $J_s=1.00\times10^{-12}$ A/cm² and $a=1.48\times10^{-13}$.

At 2 V, $v=73.68$ and $L=73.68-29.54=44.14$. The start is $L-\ln L=40.351$, already within 0.22% of the root. The first step gives 40.438447 and the second 40.438449. Thus

$$J=6.786\times40.438=274\ \text{A/cm}^2.$$

The resistor drops $274.4\times0.004=1.098$ V, leaving 0.902 V across the junction.

| $V$ (V) | $J$ (A/cm²) | $V_j$ (V) |
|---:|---:|---:|
| 0.5 | $1.00\times10^{-4}$ | 0.500 |
| 0.8 | 3.68 | 0.785 |
| 1.0 | 37.9 | 0.849 |
| 2.0 | 274 | 0.902 |

From 1 to 2 V the junction voltage rises by only 54 mV; the resistance takes the rest.

## What the model leaves out

The parameters are rough values in the range of vertical Ga₂O₃ diodes, not a fit to one device. A 10 µm layer with donor density $N=2\times10^{16}$ cm⁻³ and mobility $\mu=130$ cm²/Vs contributes $t/(qN\mu)=2.4$ mΩ cm², where $t$ is its thickness. The other 1.6 is assigned to substrate and back contact. Real contacts often break the assumption of one uniform, fixed barrier. In reverse bias, (1) gives a current that saturates at $J_s$, whereas image-force lowering and tunnelling make the real current grow with reverse voltage. The tests at negative voltage therefore check the algebra, not the leakage of a device. From (3), for $a\ll1$ and fixed $V$, $R$, $n$ and $T$,

$$\frac{d\ln J}{d\ln J_s}\approx\frac1{1+\omega}=0.024\quad\text{at 2 V}.$$

A barrier lower by 0.1 eV raises $\ln J_s$ by 3.87. That multiplies a low-bias current by about 48, but raises the 2 V current by only about 9%. The same small sensitivity limits several corrections below.

**Band bending.** With $N_c=2(2\pi mkT/h^2)^{3/2}=3.7\times10^{18}$ cm⁻³, the ratio $N/N_c=0.005$ justifies nondegenerate statistics. The zero-bias bending is $V_{bi}=\phi_B-V_T\ln(N_c/N)=0.965$ V. With the barrier top fixed at $\phi_B$, only $V_b=V_{bi}-V_j=0.063$ V remains at 2 V. If $n=1.05$ instead reflects a barrier that rises with bias, the rise of 43 meV found below adds to this and leaves 0.106 V. The estimates below use the smaller value and the parabolic depletion barrier $\phi(x)=V_b(1-x/w)^2$, with $w=\sqrt{2\epsilon V_b/(qN)}$ and relative permittivity 10. So near flat band they are rough.

**Tunnelling.** Counting energies $E$ below the barrier top with WKB transmission $e^{-\theta}$, and unit transmission above it, multiplies $J_s$ by

$$1+\frac1{V_T}\int_0^{V_b}e^{(V_b-E)/V_T-\theta(E)}dE,\quad
\theta=\frac2\hbar\int\!\sqrt{2mq(\phi-E)}\,dx .$$

With this rule the factor is 2.0 at zero bias and 1.3 at 2 V. The latter raises $J$ by 0.6%. The rule leaves out quantum reflection of electrons above the barrier top, which lowers the current and can outweigh this gain, so even the sign of the combined change is uncertain.

**Diffusion.** Electrons must first reach the barrier top. Let $n_0=N_ce^{-\phi_B/V_T}$ be the equilibrium density there and $n_t$ the actual one. Integrating the drift-diffusion current across the barrier gives $J=qv_D(n_0e^{V_j/V_T}-n_t)$, with $v_D=\mu V_T/\int_0^w e^{[\phi(x)-\phi(0)]/V_T}dx$. Emission gives $J=qv_R(n_t-n_0)$, with $v_R=A^*T^2/(qN_c)$. Adding $J/v_D$ and $J/v_R$ eliminates $n_t$ and multiplies the emission result by $1/(1+v_R/v_D)$. Here $v_R=5.1\times10^6$ and $v_D=2.2\times10^6$ cm/s, so the factor is 0.30 with the bending held at 0.063 V. It lowers $J$ at 2 V by 2.9%, more than tunnelling raises it. The lower current leaves more voltage on the junction, which reduces the bending further, so a self-consistent change would be somewhat larger. With the bending held at 0.106 V instead, the separate changes in $J$ are $+0.7\%$ for tunnelling and $-2.4\%$ for diffusion. At low bias $\omega\ll1$ and such factors act on $J$ in full: with the barrier top fixed, the diffusion factor is 0.68 at zero bias and 0.59 at 0.5 V, so the low-bias table entries are far less certain than the 2 V entry.

**Image force.** The potential energy $-Fx-q/(16\pi\epsilon x)$, in eV, has its maximum $\sqrt{qF/(4\pi\epsilon)}$ below zero, where $F=2V_b/w$ is the surface field. As forward bias reduces $F$, the effective barrier rises by 17 meV at 2 V if the static permittivity applies. An electron may cross this region too quickly for the lattice to respond fully; a lower permittivity would then make the rise larger. The chosen $n$ already implies a rise $V_j(1-1/n)=43$ meV, so the image-force change should not be added again.

**Heating.** An isothermal disc of radius $r$ on a half-space of conductivity $\kappa$ has thermal resistance $1/(4\kappa r)$. For $r=50$ µm and $\kappa=0.15$ W/(cm K) this is 333 K/W. The power density $JV=549$ W/cm² then gives a rise of 14 K, evaluated with the unheated current. Heating the barrier alone raises $J$ by 1.3%. If all of $R$ also grows as $T^{1.5}$, the net change is $-5.4\%$. If only the 2.4 mΩ cm² of the lightly doped layer does, it is $-2.8\%$, about the size of the diffusion change at 2 V. The conductivity of Ga₂O₃ depends on direction; isotropic values of 0.11 and 0.27 W/(cm K) would give rises of 20 and 8 K.

**Flat band.** The model reaches $V_j=V_{bi}$ at $J=2.75\times10^3$ A/cm² and $V=0.965+11.02=11.98$ V. With the barrier top fixed at $\phi_B$, no depletion barrier remains beyond this point. If the barrier rises as $n$ implies, the bending vanishes only at $V_j=nV_{bi}$, which needs about 66 V. Heating sets a nearer limit. At the overflow threshold of 19.27 V, the disc formula with the unheated current gives a rise of about 2300 K, so constant parameters cannot describe steady operation there. For this contact the protected range therefore serves trial voltages inside a circuit solver, not steady operating states. At a 40 V trial the routine returns a finite 9750 A/cm² and a usable slope. Taken literally as steady operation, that state would imply heating by about 10,000 K. Convergence of the algebra is no evidence that the device model applies.

The numerical output below gives further intermediate values.

## Numbers as computed

```
Inputs: T=300 K, barrier=1.1 eV, n=1.05, m/m_e=0.28
Inputs: eps_r=10, N=2.0e+16 cm^-3, mu=130 cm2/Vs
Inputs: R=4.0 mohm cm2, layer=10 um, radius=50 um
Inputs: kappa=0.15 W/(cm K), R ~ T^1.5
VT = 25.852 mV; n*VT = 27.145 mV
A* = 33.65 A/(cm2 K2); Js = 1.0047e-12 A/cm2
a = 1.4805e-13; ln a = -29.5412; nVT/R = 6.7861 A/cm2
V (V) | L | omega | J (A/cm2) | junction voltage (V)
  0.2 | -22.1733 | 2.34562e-10 | 1.59077e-09 | 0.20000
  0.5 | -11.1214 | 1.47924e-05 | 1.00384e-04 | 0.50000
  0.8 | -0.0695 | 5.42363e-01 | 3.68055e+00 | 0.78528
  1.0 | 7.2985 | 5.57941e+00 | 3.78627e+01 | 0.84855
  1.5 | 25.7184 | 2.26004e+01 | 1.53370e+02 | 0.88652
  2.0 | 44.1382 | 4.04384e+01 | 2.74421e+02 | 0.90231
 40.0 | 1444.0484 | 1.43678e+03 | 9.75019e+03 | 0.99923
Newton at 2.0 V, start: x = 40.350903843215
  after step 1: x = 40.438446810667
  after step 2: x = 40.438449104012
  after step 3: x = 40.438449104012
  after step 4: x = 40.438449104012
Largest relative error after k steps: L in [-40,1] | L in [1,1e5]
  k=0: 1.72e+00 | 1.61e-01
  k=1: 2.69e-01 | 5.96e-03
  k=2: 2.31e-02 | 7.15e-06
  k=3: 1.36e-04 | 1.03e-11
  k=4: 4.60e-09 | 4.44e-16
  k=5: 6.22e-15 | 4.44e-16
  k=6: 6.66e-15 | 4.44e-16
Worst relative error against bisection: 3.1e-15
Error at 1-3 nV: unpolished 6.7e-08, polished 2.8e-16
Direct formula at 40 V: J = inf A/cm2
Overflow of exp(v+a) above 19.267 V; of exp(L) above 20.069 V
Plain Newton from J=0 at 2.0 V: 46 steps; JR/(nVT) = 40.44
Crossover L=1: V = 0.8290 V, J = 6.7861 A/cm2
Differential resistance at 2.0 V: 4.0989 mohm cm2
Power at 2.0 V: junction 247.6, resistance 301.2 W/cm2
Nc = 3.718e+18 cm^-3; N/Nc = 0.0054; V_bi = 0.9649 V
Band bending left at 2.0 V: 0.0626 V; layer resistance 2.40 mohm cm2
Tunnelling: E00 = 1.569 meV; factor 2.03 at 0 V, 1.29 at 2.0 V
  change of J at 2.0 V: +0.61 %
Diffusion: v_R = 5.08e+06, v_D = 2.16e+06 cm/s; Js factor 0.298
  change of J at 2.0 V: -2.92 %
Barrier rise at 2.0 V: image force 17.2 meV; implied by n 43.0 meV
Self-heating at 2.0 V: R_th = 333 K/W, rise = 14.4 K
  change of J: barrier only +1.31 %, with R(T) -5.39 %
Formal heating at 40 V: 10210 K (not a real state)
Flat band in the model: V = 11.98 V, J = 2.754e+03 A/cm2
```
